# Why cubic magnetic anisotropy begins at fourth order in spin-orbit coupling: test program

```python
"""Cubic magnetic anisotropy starts at fourth order in spin-orbit coupling.

Result under test: for a nondegenerate ground state with spin direction n, the
order-k energy has only harmonics of rank <= k in n; cubic symmetry then leaves
orders 1, 2, 3 isotropic. For a filled majority d shell the fourth-order part is
  K1 = -3 xi^4 D^2 (7 Delta^2 - 3 D^2) / (2 Delta (Delta^2 - D^2)^3),
and the fifth-order part is -105 xi^5 D / Delta^5 for weak D.
Symbols: xi spin-orbit constant, D cubic splitting (e_g above t2g), Delta exchange
splitting, all in eV; E(n) = K0 + K1 (x^2y^2+y^2z^2+z^2x^2) + K2 x^2y^2z^2.
One-electron model: H(n) = h - Delta n.s + xi l.s, lowest levels filled.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import eval_legendre
from sympy.physics.wigner import wigner_3j


def angular_momentum(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)], dtype=complex)


L = angular_momentum(2)
s = angular_momentum(0.5)
I2, I5 = np.eye(2), np.eye(5)
SPIN = np.array([np.kron(a, I5) for a in s])
SOC = sum(np.kron(a, b) for a, b in zip(s, L))
# e_g projector: m = 0 and (|2> + |-2>)/sqrt(2), basis m = 2, 1, 0, -1, -2
eg = np.array([[0, 0, 1, 0, 0], [1 / np.sqrt(2), 0, 0, 0, 1 / np.sqrt(2)]])
P_EG = eg.T @ eg

AXES = np.array([[0, 0, 1.0], [1, 1, 0], [1, 1, 1]])
AXES /= np.linalg.norm(AXES, axis=1)[:, None]

# product quadrature on the sphere, exact through degree 15
ct, wt = np.polynomial.legendre.leggauss(8)
ph = 2 * np.pi * np.arange(16) / 16
GRID = np.array([[np.sqrt(1 - c * c) * np.cos(f), np.sqrt(1 - c * c) * np.sin(f), c]
                 for c in ct for f in ph])
WEIGHT = np.repeat(wt / 2, 16) / 16


def energy(h, delta, xi, dirs, n_el):
    """Exact sum of the n_el lowest levels for each direction."""
    H = np.kron(I2, h) + xi * SOC - delta * np.einsum('pi,iab->pab', dirs, SPIN)
    return np.linalg.eigvalsh(H)[:, :n_el].sum(axis=1)


def taylor(h, delta, dirs, n_el, radius=0.3, points=32):
    """Taylor coefficients in xi from exact levels on a circle of complex xi."""
    z = radius * np.exp(2j * np.pi * np.arange(points) / points)
    H0 = np.kron(I2, h) - delta * np.einsum('pi,iab->pab', dirs, SPIN)
    ev = np.linalg.eigvals(H0[:, None] + z[None, :, None, None] * SOC)
    total = np.sort(ev, axis=-1)[..., :n_el].sum(axis=-1)
    c = np.fft.fft(total, axis=1) / points
    return (c[:, :10] / radius ** np.arange(10)).real


def harmonic(f, l):
    """Largest value on the grid of the rank-l part of f."""
    return np.abs((2 * l + 1) * eval_legendre(l, GRID @ GRID.T) @ (WEIGHT * f)).max()


def spread(f):
    return f.max() - f.min()


# --- rank bound without any spatial symmetry, three electrons
rng = np.random.default_rng(4)
levels = np.diag([0, 0.3, 0.6, 3.0, 3.4])
U = np.linalg.qr(rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5)))[0]
c_general = taylor(U @ levels @ U.conj().T, 8.0, GRID, 3)
top_rank = []
for k in range(1, 5):
    top_rank.append(harmonic(c_general[:, k], k))
    assert top_rank[-1] > 1e-5
    assert max(harmonic(c_general[:, k], l) for l in range(k + 1, 8)) < 1e-9

# --- time-reversal-even orbital part: real matrix in real orbitals
r2 = 1 / np.sqrt(2)
real_orb = np.array([[0, 0, 1, 0, 0], [0, r2, 0, -r2, 0], [0, 1j * r2, 0, 1j * r2, 0],
                     [r2, 0, 0, 0, r2], [1j * r2, 0, 0, 0, -1j * r2]]).T
O = real_orb @ np.linalg.qr(rng.normal(size=(5, 5)))[0]
c_even = taylor(O @ levels @ O.conj().T, 8.0, GRID, 3)
assert max(harmonic(c_even[:, k], l) for k in range(1, 5) for l in (1, 3, 5)) < 1e-9
assert harmonic(c_even[:, 2], 2) > 1e-5

# --- cubic group average of P_l(u.n)
rotations = []
for perm in itertools.permutations(range(3)):
    for sign in itertools.product((1, -1), repeat=3):
        g = np.diag(sign) @ np.eye(3)[list(perm)]
        if np.linalg.det(g) > 0:
            rotations.append(g)
assert len(rotations) == 24
group_average = {}
for l in range(1, 7):
    mean = sum(eval_legendre(l, GRID[::7] @ g @ GRID[::5].T) for g in rotations) / 24
    group_average[l] = np.abs(mean).max()
assert max(group_average[l] for l in (1, 2, 3, 5)) < 1e-12
assert group_average[4] > 0.1

# --- cubic, half-filled t2g: isotropic to third order, then the quartic form
c_cubic = taylor(3.0 * P_EG, 8.0, GRID, 3)
assert max(spread(c_cubic[:, k]) for k in (1, 2, 3)) < 1e-9
assert spread(c_cubic[:, 4]) > 1e-5
x2, y2, z2 = (GRID ** 2).T
quartic = x2 * y2 + y2 * z2 + z2 * x2
design = np.column_stack([np.ones(len(GRID)), quartic])
fit = np.linalg.lstsq(design, c_cubic[:, 4], rcond=None)[0]
assert np.abs(design @ fit - c_cubic[:, 4]).max() < 1e-9


# --- filled majority shell: closed forms against exact Taylor coefficients
def k1_formula(D, delta, xi):
    return (-3 * xi ** 4 * D ** 2 * (7 * delta ** 2 - 3 * D ** 2)
            / (2 * delta * (delta ** 2 - D ** 2) ** 3))


def fourth_order_001(p, q, r):
    Y = p**3 + 4*p**2*(q + r) + 4*p*(q**2 + r**2) + 2*(q**3 + r**3)
    T = p**3/2 + 2.5*(q**3 + r**3) + p**2*(q + r)/4 + p*(q**2 + r**2)/4
    return Y, T, -Y / 4 + T


def fourth_order_111(p, q, r):
    Y = 4*p*(q + r)**2 + q**3 + r**3 + p**3 + 2*p*(q**2 + r**2) - p**2*(q + r)
    T = 2*(q**3 + r**3) + p**3/2 + p**2*(q + r)/2 + p*(q**2 + r**2)/2
    return Y, T, -Y / 4 + T


for D_test, delta_test in ((1.5, 3.5), (-0.8, 4.0), (2.0, 6.0)):
    c = taylor(D_test * P_EG, delta_test, AXES, 5)
    p, q, r = 1 / delta_test, 1 / (delta_test + D_test), 1 / (delta_test - D_test)
    assert np.allclose(c[:, 2], -(p + 2 * q + 2 * r), atol=1e-9)
    assert abs(c[0, 4] - fourth_order_001(p, q, r)[2]) < 1e-8
    assert abs(c[2, 4] - fourth_order_111(p, q, r)[2]) < 1e-8
    kappa = k1_formula(D_test, delta_test, 1.0)
    assert abs(3 * (c[2, 4] - c[0, 4]) - kappa) < 1e-7
    assert abs(4 * (c[1, 4] - c[0, 4]) - kappa) < 1e-7

# --- worked example
B, C, D, xi = 0.1, 0.4, 1.5, 0.05
delta = 7 * (B + C)
h_cubic = D * P_EG
p, q, r = 1 / delta, 1 / (delta + D), 1 / (delta - D)
coef = taylor(h_cubic, delta, AXES, 5)

# fifth order is linear in weak D, and odd in D; fourth order is even in D
weak = 0.05
c_plus = taylor(weak * P_EG, delta, AXES, 5)
kappa5_weak = 4 * (c_plus[1, 5] - c_plus[0, 5])
kappa5_weak_formula = -105 * weak / delta ** 5
assert abs(kappa5_weak / kappa5_weak_formula - 1) < 0.02   # next term ~ (D/Delta)^2
c_minus = taylor(-h_cubic, delta, AXES, 5)
assert abs((c_minus[1, 4] - c_minus[0, 4]) - (coef[1, 4] - coef[0, 4])) < 1e-8
assert abs((c_minus[1, 5] - c_minus[0, 5]) + (coef[1, 5] - coef[0, 5])) < 1e-8


def cubic_constants(E):
    k1 = 4 * (E[1] - E[0])
    return k1, 27 * (E[2] - E[0] - k1 / 3)


K1 = k1_formula(D, delta, xi)
K1_exact, K2_exact = cubic_constants(energy(h_cubic, delta, xi, AXES, 5))
K1_half = cubic_constants(energy(h_cubic, delta, xi / 2, AXES, 5))[0]
exponent = np.log2(K1_exact / K1_half)
kappa = 4 * (coef[1] - coef[0])
for x, value in ((xi, K1_exact), (xi / 2, K1_half)):
    series = sum(kappa[k] * x ** k for k in range(4, 10))
    assert abs(series / value - 1) < 1e-3

# --- orbital degeneracy: one electron in t2g
small = 1e-3
E1 = energy(h_cubic, delta, small, AXES, 1)
assert np.allclose(E1 + delta / 2, -small / 2, atol=5e-6)   # first order, isotropic
second = -small ** 2 * delta / (2 * D * (delta + D))
assert abs((E1[2] - E1[0]) / second - 1) < 0.01
E1 = energy(h_cubic, delta, xi, AXES, 1)
degenerate_split = E1[2] - E1[0]
degenerate_formula = -xi ** 2 * delta / (2 * D * (delta + D))


# --- full d^N configuration calculation with Coulomb multiplets
def many_body(n_el):
    dets = list(itertools.combinations(range(10), n_el))
    index = {d: i for i, d in enumerate(dets)}
    rec = []
    for J, det in enumerate(dets):
        for pos, b in enumerate(det):
            rest = det[:pos] + det[pos + 1:]
            for a in range(10):
                if a not in rest:
                    new = tuple(sorted(rest + (a,)))
                    rec.append((a, b, index[new], J, (-1) ** (pos + new.index(a))))
    a, b, I, J, sg = np.array(rec).T

    def lift(M):
        out = np.zeros((len(dets), len(dets)))
        np.add.at(out, (I, J), sg * M[a, b])
        return out

    slater = {2: 49 * B + 7 * C, 4: 441 * C / 35}
    coulomb = np.zeros((len(dets), len(dets)))
    for k, F in slater.items():
        w0 = float(wigner_3j(2, k, 2, 0, 0, 0))
        for qq in range(-k, k + 1):
            M = np.zeros((5, 5))
            for i in range(5):
                for j in range(5):
                    m1, m2 = 2 - i, 2 - j
                    if m1 == m2 + qq:
                        M[i, j] = (-1) ** m1 * 5 * w0 * float(
                            wigner_3j(2, k, 2, -m1, qq, m2))
            X = lift(np.kron(I2, M))
            coulomb += F / 2 * X.T @ X      # one-body remainder is a constant
    return coulomb, lift(np.kron(I2, P_EG)), lift(SOC.real)


coul5, field5, soc5 = many_body(5)
ev, vec = np.linalg.eigh(coul5)
assert np.allclose(ev[:6], ev[0], atol=1e-10)
assert np.allclose(ev[6:42] - ev[0], 10 * B + 5 * C, atol=1e-9)
assert np.allclose(ev[42:54] - ev[0], 7 * B + 7 * C, atol=1e-9)
reached = soc5 @ vec[:, :6]       # spin-orbit coupling reaches one term only
assert np.linalg.norm(reached) > 0.1
assert np.linalg.norm(coul5 @ reached - (ev[0] + delta) * reached) < 1e-9


def quartet_and_doublet(levels6):
    """Index ranges of the fourfold and the twofold level among six sorted ones."""
    gap = np.diff(levels6)
    if gap[1] > gap[3]:
        return slice(2, 6), slice(0, 2)
    return slice(0, 4), slice(4, 6)


def sextet_splitting(levels6):
    """Quartet energy minus doublet energy."""
    four, two = quartet_and_doublet(levels6)
    split = levels6[four].mean() - levels6[two].mean()
    # 2e-13 eV is the rounding noise of the diagonalization
    assert max(spread(levels6[four]), spread(levels6[two])) < 0.02 * abs(split) + 2e-13
    return split


def d5_splitting(x):
    return sextet_splitting(np.linalg.eigvalsh(coul5 + D * field5 + x * soc5)[:6])


# effective Hamiltonian of the free spin S = 5/2, order by order in xi
e0, v0 = np.linalg.eigh(coul5 + D * field5)
assert spread(e0[:6]) < 1e-10 and e0[6] - e0[5] > 0.5
V = v0.T @ soc5 @ v0
resolvent = np.zeros(len(e0))
resolvent[6:] = 1 / (e0[0] - e0[6:])
wave = [np.eye(len(e0))[:, :6]]
heff = [None]
for k in range(1, 10):
    image = V @ wave[k - 1]
    heff.append(image[:6])
    folded = sum((wave[k - j] @ heff[j] for j in range(1, k)), np.zeros_like(image))
    wave.append(resolvent[:, None] * (image - folded))
for k in (1, 2, 3):
    assert np.allclose(heff[k], np.trace(heff[k]) / 6 * np.eye(6), atol=1e-10)
val4, basis4 = np.linalg.eigh((heff[4] + heff[4].T) / 2)
four, two = quartet_and_doublet(val4)
split_order = {}
for k in range(4, 10):
    diag = np.diag(basis4.T @ heff[k] @ basis4)
    split_order[k] = diag[four].mean() - diag[two].mean()
assert abs(split_order[4]) > 1e-6
assert abs(sextet_splitting(val4) - split_order[4]) < 1e-10
series5 = sum(v * 0.02 ** k for k, v in split_order.items())
assert abs(series5 / d5_splitting(0.02) - 1) < 0.01
split5 = d5_splitting(xi)

# rank-4 cubic spin operator for S = 5/2 links level splitting and K1
# in the limit of a weak exchange field; a stronger field changes K1
S52 = angular_momentum(2.5)
O4 = sum(np.linalg.matrix_power(a, 4) for a in S52)
coherent = []
for n in AXES:
    v = np.linalg.eigh(np.einsum('i,iab->ab', n, S52))[1][:, -1]
    coherent.append((v.conj() @ O4 @ v).real)
ratio = 3 * (coherent[2] - coherent[0]) / sextet_splitting(np.linalg.eigvalsh(O4))
assert abs(ratio + 5 / 6) < 1e-10
K1_multiplet = ratio * split5
K1_multiplet4 = ratio * split_order[4] * xi ** 4

coul3, field3, soc3 = many_body(3)
ev3 = np.linalg.eigvalsh(coul3 + D * field3 + xi * soc3)
assert spread(ev3[:4]) < 1e-11 and ev3[4] - ev3[3] > 0.1


# --- distortions of the site
def axial(u, t):
    """Axial field along u that splits t2g by t.

    It also splits e_g by 4t/3 for u = [001], and mixes t2g with e_g for u = [111].
    """
    Lu = np.einsum('i,iab->ab', u, L)
    return t * (Lu @ Lu - 2 * I5) / 3


trig, strain = 0.1, 0.01
four_axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
site_second = [taylor(h_cubic + axial(u, trig), delta, GRID, 5)[:, 2] for u in four_axes]
assert spread(site_second[0]) > 1e-5
assert spread(np.mean(site_second, axis=0)) < 1e-9
site_E = [energy(h_cubic + axial(u, trig), delta, xi, AXES, 5) for u in four_axes]
K1_trig = cubic_constants(np.mean(site_E, axis=0))[0]
pair = np.array([four_axes[0], [1 / np.sqrt(2), -1 / np.sqrt(2), 0]])
E_pair = energy(h_cubic + axial(four_axes[0], trig), delta, xi, pair, 5)
site_axial = E_pair[1] - E_pair[0]
E_pair = energy(h_cubic + axial(AXES[0], strain), delta, xi,
                np.array([[0, 0, 1.0], [1.0, 0, 0]]), 5)
film_axial = E_pair[1] - E_pair[0]
K1_tet = cubic_constants(energy(-4 / 9 * h_cubic, delta, xi, AXES, 5))[0]

# --- thermal reduction, mean field for S = 5/2
T, Tc, Sq = 300.0, 900.0, 2.5
ms = np.arange(-Sq, Sq + 1)
X = Sq * (Sq + 1)
avg = Sq
for _ in range(500):
    weight = np.exp(3 * Tc * avg / (X * T) * (ms - Sq))
    weight /= weight.sum()
    avg = weight @ ms
stevens = 35 * ms ** 4 - (30 * X - 25) * ms ** 2 + 3 * X ** 2 - 6 * X
thermal = weight @ stevens / stevens[-1]

# --- engineering units, from the full K1 of the one-electron model
density, Ms = 20e27, 3e5
to_J = const.e * density
K1_vol = K1_exact * to_J
K1_hot = K1_vol * thermal
barrier_factor = 60
edge = (barrier_factor * const.k * T * 12 / abs(K1_hot)) ** (1 / 3) * 1e9
shape = const.mu_0 * Ms ** 2 / 2

print("No symmetry: size of rank-k part at order k=1..4 (model units):",
      " ".join(f"{v:.4f}" for v in top_rank))
print("Cubic average of P_l, largest value, l=1..6:",
      " ".join(f"{group_average[l]:.3f}" for l in range(1, 7)))
print(f"Inputs: xi = {xi} eV, D = {D} eV, Delta = {delta:.2f} eV, B = {B} eV, C = {C} eV")
print(f"p, q, r = {p:.5f}, {q:.5f}, {r:.5f} 1/eV")
print(f"E2 coefficient, all axes = {coef[0, 2]:.5f} 1/eV")
for name, f in (("001", fourth_order_001), ("111", fourth_order_111)):
    Yv, Tv, Ev = f(p, q, r)
    print(f"[{name}]: tr(Y'GY) = {Yv:.6f}, tr(Z'Z w'Z) = {Tv:.6f}, E4 = {Ev:.6f} 1/eV^3")
for k in range(1, 7):
    diff = round(coef[2, k] - coef[0, k], 6) + 0.0
    print(f"Order {k}: E_k[111]-E_k[001] = {diff:.6f} eV^{1 - k}")
print(f"Weak D = {weak} eV: kappa5 from levels = {kappa5_weak:.6f} 1/eV^4")
print(f"Weak D = {weak} eV: kappa5 from formula = {kappa5_weak_formula:.6f} 1/eV^4")
print(f"K1, fourth-order formula = {K1 * 1e6:.4f} microeV per ion")
for k in (5, 6, 7):
    print(f"K1, order-{k} contribution = {kappa[k] * xi ** k * 1e6:.4f} microeV per ion")
print(f"K1, exact diagonalization = {K1_exact * 1e6:.4f} microeV per ion")
print(f"K2, exact diagonalization = {K2_exact * 1e6:.5f} microeV per ion")
print(f"Local exponent of K1 in xi, 0.025 to 0.05 eV = {exponent:.4f}")
print(f"One t2g electron: E[111]-E[001] exact = {degenerate_split * 1e6:.1f} microeV")
print(f"One t2g electron: second-order formula = {degenerate_formula * 1e6:.1f} microeV")
print(f"Octahedral ion density = {density * 1e-27:.0f} per nm^3")
print(f"K1, fourth order only = {K1 * to_J:.0f} J/m^3")
print(f"K1, exact diagonalization = {K1_vol:.0f} J/m^3")
print(f"Magnetization used = {Ms / 1e3:.0f} kA/m")
print(f"Anisotropy field scale 2|K1|/Ms = {2 * abs(K1_vol) / Ms * 1e3:.2f} mT")
print(f"Full d5 multiplets: quartet minus doublet = {split5 * 1e6:.4f} microeV")
print(f"Full d5 multiplets, weak-exchange limit: K1, fourth order only = {K1_multiplet4 * 1e6:.4f} microeV per ion")
print(f"Full d5 multiplets, weak-exchange limit: K1, all orders = {K1_multiplet * 1e6:.4f} microeV per ion")
print(f"Full d5 multiplets, weak-exchange limit: K1, all orders = {K1_multiplet * to_J:.0f} J/m^3")
print(f"Full d3 multiplets (S=3/2): ground splitting below 1e-11 eV: {spread(ev3[:4]) < 1e-11}")
print(f"Trigonal t2g splitting used = {trig * 1e3:.0f} meV")
print(f"Trigonal site: E(perp)-E(axis) = {site_axial * 1e6:.3f} microeV per ion")
print(f"Trigonal sites, four-axis average: K1 = {K1_trig * 1e6:.4f} microeV per ion")
print(f"Tetragonal t2g splitting used = {strain * 1e3:.0f} meV")
print(f"Tetragonal strain: E[100]-E[001] = {film_axial * 1e6:.4f} microeV per ion")
print(f"Tetrahedral ion (D -> -4D/9): K1 = {K1_tet * 1e6:.4f} microeV per ion")
print(f"T = {T:.0f} K, ordering temperature = {Tc:.0f} K, reduced moment = {avg / Sq:.4f}")
print(f"Thermal factor of K1 = {thermal:.4f}; K1(T) = {K1_hot:.0f} J/m^3")
print(f"Cube edge for |K1(T)|V/12 = {barrier_factor} kT: {edge:.0f} nm")
print(f"Thin-film shape energy mu0 Ms^2/2 = {shape:.0f} J/m^3")
print("OK")
```

Output:

```
No symmetry: size of rank-k part at order k=1..4 (model units): 0.2958 0.0827 0.0329 0.0147
Cubic average of P_l, largest value, l=1..6: 0.000 0.000 0.000 0.409 0.000 0.363
Inputs: xi = 0.05 eV, D = 1.5 eV, Delta = 3.50 eV, B = 0.1 eV, C = 0.4 eV
p, q, r = 0.28571, 0.20000, 0.50000 1/eV
E2 coefficient, all axes = -1.68571 1/eV
[001]: tr(Y'GY) = 0.849324, tr(Z'Z w'Z) = 0.379162, E4 = 0.166831 1/eV^3
[111]: tr(Y'GY) = 0.824895, tr(Z'Z w'Z) = 0.347662, E4 = 0.141438 1/eV^3
Order 1: E_k[111]-E_k[001] = 0.000000 eV^0
Order 2: E_k[111]-E_k[001] = 0.000000 eV^-1
Order 3: E_k[111]-E_k[001] = 0.000000 eV^-2
Order 4: E_k[111]-E_k[001] = -0.025393 eV^-3
Order 5: E_k[111]-E_k[001] = -0.209207 eV^-4
Order 6: E_k[111]-E_k[001] = 0.032274 eV^-5
Weak D = 0.05 eV: kappa5 from levels = -0.010003 1/eV^4
Weak D = 0.05 eV: kappa5 from formula = -0.009996 1/eV^4
K1, fourth-order formula = -0.4761 microeV per ion
K1, order-5 contribution = -0.1961 microeV per ion
K1, order-6 contribution = 0.0015 microeV per ion
K1, order-7 contribution = 0.0008 microeV per ion
K1, exact diagonalization = -0.6699 microeV per ion
K2, exact diagonalization = -0.00000 microeV per ion
Local exponent of K1 in xi, 0.025 to 0.05 eV = 4.2237
One t2g electron: E[111]-E[001] exact = -570.4 microeV
One t2g electron: second-order formula = -583.3 microeV
Octahedral ion density = 20 per nm^3
K1, fourth order only = -1526 J/m^3
K1, exact diagonalization = -2147 J/m^3
Magnetization used = 300 kA/m
Anisotropy field scale 2|K1|/Ms = 14.31 mT
Full d5 multiplets: quartet minus doublet = 2.1049 microeV
Full d5 multiplets, weak-exchange limit: K1, fourth order only = -1.4701 microeV per ion
Full d5 multiplets, weak-exchange limit: K1, all orders = -1.7541 microeV per ion
Full d5 multiplets, weak-exchange limit: K1, all orders = -5621 J/m^3
Full d3 multiplets (S=3/2): ground splitting below 1e-11 eV: True
Trigonal t2g splitting used = 100 meV
Trigonal site: E(perp)-E(axis) = 0.919 microeV per ion
Trigonal sites, four-axis average: K1 = -0.6762 microeV per ion
Tetragonal t2g splitting used = 10 meV
Tetragonal strain: E[100]-E[001] = -0.5255 microeV per ion
Tetrahedral ion (D -> -4D/9): K1 = -0.0135 microeV per ion
T = 300 K, ordering temperature = 900 K, reduced moment = 0.9633
Thermal factor of K1 = 0.6991; K1(T) = -1501 J/m^3
Cube edge for |K1(T)|V/12 = 60 kT: 126 nm
Thin-film shape energy mu0 Ms^2/2 = 56549 J/m^3
OK
```
